\section*{Why Bare BCS Current Response Breaks Gauge Invariance and the Ladder Restores It}

\section{The question}

A static vector potential that is a pure gradient has no electric or magnetic field, so it should drive no current. If the response of a BCS superconductor is computed from a bubble of two Green functions with two bare current vertices, such a potential does drive one. What has been left out, and why does a ladder of pairing interactions supply it?

\section{The mechanism: a frozen gap is a source of charge}

Consider electrons on a square lattice with hopping $t$, chemical potential $\mu$ and contact attraction $-U n_\uparrow n_\downarrow$, at zero temperature. Energies are in units of $t$ and lengths in units of the lattice spacing $a$, with $\hbar=1$ and the charge absorbed into the fields. The mean field keeps the pairing part of the interaction. Since $n_\uparrow n_\downarrow=c_\uparrow^\dagger c_\downarrow^\dagger c_\downarrow c_\uparrow$, it is
\begin{equation}
\sum_i\left(\Delta_i c_{i\uparrow}^\dagger c_{i\downarrow}^\dagger+\mathrm{h.c.}\right),
\qquad \Delta_i=-UF_i,\quad F_i=\langle c_{i\downarrow}c_{i\uparrow}\rangle .
\label{pair}
\end{equation}
This term changes the particle number. From $[c_\uparrow^\dagger c_\downarrow^\dagger,n]=-2c_\uparrow^\dagger c_\downarrow^\dagger$ and its conjugate, its contribution to the rate of change of the local density is
\begin{equation}
\left.\partial_t\langle n_i\rangle\right|_{\rm pair}
=i(-2\Delta_iF_i^*+2\Delta_i^*F_i)=4\,\mathrm{Im}(\Delta_iF_i^*).
\label{source}
\end{equation}
If $\Delta_i=-UF_i$ at every instant, the product is real and the source vanishes. If an applied field changes the phase of $F_i$ while $\Delta_i$ is held fixed, the source is nonzero and the continuity equation fails. The bare bubble makes this error: its electrons respond to the field, but the gap in their Hamiltonian does not.

A gauge transformation $c_i\to e^{i\chi_i}c_i$ turns $F_i$ into $e^{2i\chi_i}F_i$. The missing response is therefore a rotation of the gap phase by $2\chi_i$.

\section{Vertices and Nambu's identity}

Let $\Psi_i=(c_{i\uparrow},c_{i\downarrow}^\dagger)^T$, with Pauli matrices $\tau_a$. The unperturbed Hamiltonian matrix is
\begin{equation}
h_k=\xi_k\tau_3+\Delta\tau_1,\qquad
\xi_k=-2t(\cos k_x+\cos k_y)-\mu ,
\end{equation}
with eigenvalues $\pm E_k$, $E_k=\sqrt{\xi_k^2+\Delta^2}$. A general pair field is $\Delta_1\tau_1+\Delta_2\tau_2$, that is $\Delta_i=\Delta_1-i\Delta_2$, and \eqref{pair} becomes
\begin{equation}
\Delta_a=-\frac U2\langle\Psi_i^\dagger\tau_a\Psi_i\rangle,\qquad a=1,2 .
\label{self}
\end{equation}
The density matrix, with elements $\langle\Psi_b^\dagger\Psi_a\rangle$, is $R_k=\frac12(1-h_k/E_k)$. Inserting it in \eqref{self} for $a=1$ gives the gap equation $2/U=N^{-1}\sum_k1/E_k$, where $N$ is the number of sites.

A scalar potential $\phi$ couples to $\tau_3$. A vector potential along $x$ replaces $\xi_k$ by $\xi_{k-A}$ for spin up. In the lower Nambu entry it replaces $-\xi_{-k}$ by $-\xi_{-k-A}=-\xi_{k+A}$. Both entries have the same first derivative, so the current vertex is proportional to the unit matrix. For wavevector $q$ along $x$ it is $v=2t\sin(k_x+q/2)$, and $A$ enters as $-vA$. The second-order term gives the diamagnetic current $-DA$, with
\begin{equation}
D=\frac1N\sum_k2t\cos k_x\,n_k,\qquad n_k=1+\mathrm{Tr}\,\tau_3R_k=1-\frac{\xi_k}{E_k}.
\end{equation}

For $\chi_i=\chi e^{iqx_i-i\omega t}$ the pure-gauge fields are $\phi=-\partial_t\chi$ and $A=\chi_{i+x}-\chi_i$. Referred to the midpoint of the link, their amplitudes are $\phi=i\omega\chi$ and $A=iQ\chi$, with $Q=2\sin(q/2)$. The bare perturbation is thus $i\chi(\omega\tau_3-Qv)$. A trigonometric identity gives
\begin{equation}
Qv=4t\sin\tfrac q2\sin(k_x+\tfrac q2)=2t[\cos k_x-\cos(k_x+q)]=\xi_{k+q}-\xi_k .
\end{equation}
Now use $G^{-1}(k,\varepsilon)=\varepsilon-h_k$ and $\tau_1\tau_3-\tau_3\tau_1=-2i\tau_2$:
\begin{align}
&G^{-1}(k+q,\varepsilon+\omega)\tau_3-\tau_3G^{-1}(k,\varepsilon)
=\omega\tau_3-h_{k+q}\tau_3+\tau_3h_k\nonumber\\
&\quad=\omega\tau_3-(\xi_{k+q}-\xi_k)-\Delta(\tau_1\tau_3-\tau_3\tau_1)
=\omega\tau_3-Qv+2i\Delta\tau_2 .
\label{miss}
\end{align}
Nambu's identity demands that the dressed vertices $\Gamma_\rho,\Gamma_j$ satisfy
\begin{equation}
\omega\Gamma_\rho-Q\Gamma_j=G^{-1}(k+q,\varepsilon+\omega)\tau_3-\tau_3G^{-1}(k,\varepsilon).
\label{nambu}
\end{equation}
The bare vertices miss $2i\Delta\tau_2$. Multiplied by $i\chi$, this term is $\Delta_2=-2\Delta\chi$, or $\delta\Delta_i=2i\chi\Delta$: the first-order rotation found above.

\section{The ladder supplies the missing term}

Let a perturbation $V$ take $k$ to $k+q$ at frequency $\omega$. Write $h,R$ for quantities at $k$ and $h',R'$ for those at $k+q$. Linearizing $i\partial_tR=[h,R]$ gives
\begin{equation}
\omega\,\delta R=h'\delta R-\delta R\,h+VR-R'V .
\label{eom}
\end{equation}
In the eigenstates $m=\pm$ of $h$ and $m'=\pm$ of $h'$, transitions between filled and empty levels contribute. The bare response of vertex $a$ to vertex $b$ is
\begin{equation}
B_{ab}=\frac1N\sum_k\left[\frac{a_{+-}^*b_{+-}}{\omega-E_k-E_{k+q}}
-\frac{a_{-+}^*b_{-+}}{\omega+E_k+E_{k+q}}\right],
\label{bubble}
\end{equation}
where $a_{m'm}=\langle k+q,m'|a|k,m\rangle$. This is the bubble of two Green functions after frequency integration. Letting the gap respond through \eqref{self} adds fields $\Lambda_a$ to the vertex:
\begin{equation}
\Gamma_\gamma=\gamma+\sum_{a=1,2}\tau_a\Lambda_a^\gamma,\qquad
\Lambda_a^\gamma=-\frac U2\Big(B_{a\gamma}+\sum_{b=1,2}B_{ab}\Lambda_b^\gamma\Big),
\label{ladder}
\end{equation}
for $\gamma=\tau_3$ (index $\rho$) or $v$ (index $j$). Each iteration adds one interaction and one pair of Green functions, that is, one rung of the ladder. The rung must be the interaction that made the gap.

For the gauge combination the sum can be found without evaluating a bubble. Try $V=\omega\tau_3-h'\tau_3+\tau_3h$, the right side of \eqref{miss}, with
\begin{equation}
\delta R=\tau_3R-R'\tau_3 .
\label{solution}
\end{equation}
The right side of \eqref{eom} is then
\begin{align}
&h'\tau_3R-h'R'\tau_3-\tau_3Rh+R'\tau_3h\nonumber\\
&+\omega\tau_3R-h'\tau_3R+\tau_3hR-\omega R'\tau_3+R'h'\tau_3-R'\tau_3h .
\end{align}
The terms $h'\tau_3R$ and $R'\tau_3h$ cancel directly. The terms $\tau_3Rh$ and $h'R'\tau_3$ cancel because $h$ commutes with $R$ and $h'$ with $R'$. What remains is $\omega(\tau_3R-R'\tau_3)$, as required.

It remains to check that this $\delta R$ generates the pair field assumed in $V$. The sums of $R$ and $R'$ over the Brillouin zone are equal, so the local change is $[\tau_3,\bar R]$ with $\bar R=N^{-1}\sum_kR_k$. By \eqref{self} the $\tau_1$ component of $\bar R$ is $-(\Delta/U)\tau_1$. With $[\tau_3,\tau_1]=2i\tau_2$,
\begin{equation}
\Lambda_2=-\frac U2\mathrm{Tr}\Big[\tau_2\Big(-\frac{\Delta}{U}\Big)2i\tau_2\Big]=2i\Delta,
\qquad \Lambda_1=0 .
\label{lambda}
\end{equation}
The unit and $\tau_3$ parts of $\bar R$ commute with $\tau_3$ and add nothing. The ladder therefore satisfies \eqref{nambu}, and the gap equation is what makes it do so. Away from a collective pole the linear equations \eqref{ladder} have no other solution.

The dressed responses $\Pi$ follow by tracing \eqref{solution}. The density change is proportional to $\mathrm{Tr}R-\mathrm{Tr}R'=1-1=0$. For the current, shift $k$ in the second term:
\begin{equation}
\frac1N\sum_k2t\left[\sin(k_x+\tfrac q2)-\sin(k_x-\tfrac q2)\right]\mathrm{Tr}\,\tau_3R_k=QD .
\end{equation}
Hence
\begin{equation}
\omega\Pi_{\rho\rho}-Q\Pi_{\rho j}=0,\qquad
\omega\Pi_{j\rho}-Q\Pi_{jj}=QD .
\label{ward}
\end{equation}
With $J=-KA$ and $K=D+\Pi_{jj}$, the second relation gives $K_L=\omega\Pi_{j\rho}/Q$ for longitudinal $q$. At $\omega=0$ and $q\ne0$ this is zero: the paramagnetic current of the rotated state cancels the diamagnetic one.

\section{The error is the stiffness of the phase}

The size of the bare failure follows from the same solution. The matrices $h_k$ are real, so the matrix elements of $\tau_2$ are imaginary and those of the other vertices real. Equation \eqref{bubble} then gives $B_{j2}=-B_{2j}$. At $\omega=0$ the substitution $k\to-k-q$ exchanges initial and final states. Under it $\tau_1$ is even, while $\tau_2$ and $v$ are odd, so $B_{12}=B_{1j}=0$ and the amplitude channel drops out.

Write $S=2/U+B_{22}$. The static gauge source is $-Qv$, with induced field $2i\Delta\tau_2$. The phase and current responses give
\begin{align}
2i\Delta=-\frac U2(-QB_{2j}+2i\Delta B_{22})
&\;\Rightarrow\; B_{2j}=\frac{2i\Delta}{Q}S,\\
-QB_{jj}+2i\Delta B_{j2}=QD
&\;\Rightarrow\; D+B_{jj}=\frac{2i\Delta}{Q}B_{j2}.
\end{align}
Combining them with $B_{j2}=-B_{2j}$,
\begin{equation}
K_L^{\rm bare}(q,0)=\frac{4\Delta^2}{Q^2}S,\qquad
-B_{j2}S^{-1}B_{2j}=-\frac{4\Delta^2}{Q^2}S .
\label{failure}
\end{equation}
The second expression is the ladder correction, and it cancels the first. With $\Delta_2^2$ and $\theta^2$ denoting averages over the sites, the quantity $\frac12S\Delta_2^2$ is the mean-field energy per site of a small static phase field. With $\Delta_2=-2\Delta\theta$ it equals $\frac12K_L^{\rm bare}Q^2\theta^2$, so the spurious response is the stiffness of the phase that was held fixed.

At $q=\omega=0$, $\tau_2$ connects the two eigenstates of $h_k$ with unit modulus. Then $B_{22}=-N^{-1}\sum_k1/E_k=-2/U$ and $S=0$: a uniform rotation of the phase costs no energy. The ladder denominator vanishes there, which is why its correction stays finite as $q\to0$ although the coupling $B_{2j}$ vanishes.

The same denominator shows what truncation does. In the static phase channel one rung multiplies the remaining error by $r=-UB_{22}/2=1-US/2$. Starting from a fixed gap, $n$ rungs leave
\begin{equation}
K_n=K_L^{\rm bare}r^n .
\label{rungs}
\end{equation}
As $q\to0$, $r\to1$, and ever more rungs are needed.

\section{The pole at finite frequency}

For long waves, $q\ll1$, with $\omega$ and $cQ$ well below the pair-breaking threshold, let the gap have phase $2\theta$ and remove it by a gauge transformation. The electrons then see a real gap and the fields $\phi+\partial_t\theta$ and $A-\nabla\theta$. The remaining excitations are gapped, so to leading order
\begin{equation}
\delta n=-\kappa(\phi+\partial_t\theta),\qquad J=-D(A-\nabla\theta),\qquad \kappa=\frac{dn}{d\mu},
\label{hydro}
\end{equation}
where $\kappa$ includes the adjustment of the gap amplitude. The bare bubble $B_{jj}$ adds nothing at this order, because $v$ times the unit matrix cannot connect orthogonal states at $q=0$. By \eqref{source}, a self-consistent phase means $\partial_t\delta n+\nabla J=0$, so
\begin{equation}
(\kappa\partial_t^2-D\nabla^2)\theta=-\kappa\partial_t\phi-D\nabla A .
\end{equation}
For a plane wave, with $c^2=D/\kappa$,
\begin{equation}
\theta=-i\,\frac{\omega\phi-c^2QA}{\omega^2-c^2Q^2}.
\end{equation}
The density vertex corresponds to $\phi=1$ and the current vertex to $A=-1$. Since $\Lambda_2=-2\Delta\theta$,
\begin{equation}
\Lambda_2^\rho=\frac{2i\Delta\,\omega}{\omega^2-c^2Q^2},\qquad
\Lambda_2^j=\frac{2i\Delta\,c^2Q}{\omega^2-c^2Q^2}.
\label{poles}
\end{equation}
Each vertex contains the phase mode as a pole. In $\omega\Lambda_2^\rho-Q\Lambda_2^j$ the numerator becomes $2i\Delta(\omega^2-c^2Q^2)$ and the pole cancels, leaving \eqref{lambda}. Setting $\phi=0$ in \eqref{hydro} gives
\begin{equation}
K_L=\frac{D\omega^2}{\omega^2-c^2Q^2}.
\label{KL}
\end{equation}
The order of limits now has a plain meaning. At $\omega=0$ the phase has adjusted and there is no current. At $q=0$ with $\omega\ne0$ the potential describes a uniform electric field, which accelerates the electrons, and $K_L=D$.

\section{Two further cases}

Let $q$ point along $y$ with $A$ still along $x$. The vertex $2t\sin k_x$ is odd in $k_x$, while all energies and pair vertices are even. The couplings $B_{1j}$ and $B_{2j}$ vanish, so the ladder changes nothing, and the static $K_T$ tends to $D$ as $q\to0$. This is the Meissner response. The bare bubble gives it correctly here because the mirror symmetry $k_x\to-k_x$ forbids this transverse potential to drive the phase. For $q$ off the symmetry directions of the lattice no such symmetry holds, and the ladder does correct $K_T$: at $qa=(1.571,0.524)$, with the parameters used below, it lowers $K_T$ from $0.469t$ to $0.463t$. The correction vanishes as $q\to0$.

Now add a repulsion $g/Q^2$ between density fluctuations. A pure gauge field produces no density change in the solution above, hence no induced potential, and the identity survives. The collective pole does move. From \eqref{ward}, and $\Pi_{j\rho}=\Pi_{\rho j}$ for these real vertices, $\Pi_{\rho\rho}=(Q^2/\omega^2)K_L$. The pole condition $1=(g/Q^2)\Pi_{\rho\rho}$ with \eqref{KL} gives
\begin{equation}
\omega^2=gD+c^2Q^2 .
\label{plasma}
\end{equation}
The term $gD$ is the $q\to0$ limit, where $K_L=D$. The coefficient $c^2$ of $Q^2$ comes from the low-frequency form \eqref{KL}, so it holds only when $\sqrt{gD}$ is well below the pair-breaking threshold. The mode acquires a gap, but the static longitudinal response stays zero. Gauge invariance therefore does not require a gapless mode. The form $g/Q^2$ is that of the Coulomb interaction in three dimensions. For an isolated two-dimensional sheet the interaction goes as $g/Q$, and the same steps give $\omega^2=gDQ+c^2Q^2$, a mode that stays gapless with $\omega\propto\sqrt q$. In a bulk metal the plasma energy lies far above the pair-breaking threshold, where the term $gD$ survives but the coefficient $c^2$ does not.

\section{The numbers}

Take $U=4t$ and $\mu=-t$ on a $96\times96$ momentum grid. The gap equation gives $\Delta=1.2647t$ and a filling of 0.691 electrons per site. The response parameters are $D=0.6222t$ and $\kappa=0.2948/t$, so
\begin{equation}
c=\sqrt{0.6222/0.2948}\;ta=1.453\,ta .
\end{equation}
The static responses, in units of $t$, are as follows.
\begin{center}
\begin{tabular}{cccc}
$qa$ & $K_L^{\rm bare}$ & ladder part & $K_T$\\
0.0654 & 0.6213 & $-0.6213$ & 0.6215\\
0.5236 & 0.5680 & $-0.5680$ & 0.5820\\
1.5708 & 0.3762 & $-0.3762$ & 0.4270
\end{tabular}
\end{center}
The longitudinal sum is zero to within $2\times10^{-13}t$ at all three wavevectors. At the smallest one the bare value is 99.8\% of $D$: the bare theory assigns almost the full Meissner weight to a field that can be gauged away. Tests confirm that here the phase channel alone restores the zero, and that the amplitude channel alone leaves the bare value unchanged.

At $qa=0.0654$ the computed pole lies at $0.09504t$, against $cQ=0.09507t$. The vertices can be checked at half this frequency, $\omega=0.04753t$, with $Q=0.06544/a$. Their computed $\tau_2$ parts are $-17.751i$ for the density and $-51.547i\,ta$ for the current, and
\begin{equation}
0.04753(-17.751i)-0.06544(-51.547i)=2.53i .
\end{equation}
This is $2i\Delta/t$. At $\omega=2cQ$ the two parts are $17.734i$ and $12.876i\,ta$, quite different numbers, and the combination is again $2.53i$. Across the pole $K_L/D$ goes from $-0.333$ to $1.332$; \eqref{KL} gives $-1/3$ and $4/3$.

With the repulsion at $g=t$, the mode at the same wavevector moves to $0.7943t$. Equation \eqref{plasma} gives $\sqrt{0.6222+0.0090}\,t=0.7945t$.

A separate calculation solves a $16\times16$ lattice site by site along $x$ in a weak static pure-gauge field with $qa=0.7854$. With the gap frozen, the current corresponds to $K=0.5165t$, equal to the bare bubble. When \eqref{pair} is iterated from the uniform gap, the gap acquires the phase $2\chi_i$. After 219 sweeps the ratio of current to potential has fallen to $1.8\times10^{-10}t$.

To linear order each sweep is one rung, so \eqref{rungs} should predict this remainder. Here $Q^2=0.586$ and $\Delta=1.2647t$, and \eqref{failure} gives $S=0.5165\times0.586/(4\times1.599)=0.0473$ in units of $1/t$. Thus $r=1-2\times0.0473=0.905$, and $0.5165\,r^{219}\approx1.8\times10^{-10}$ with unrounded values. The full numerical output follows this text.

\section{Where the argument stops}

The result belongs to mean-field theory with the response derived from the same pairing energy as the gap. If the ladder uses a different interaction, \eqref{lambda} no longer follows. If $\Delta_i$ is imposed by an external reservoir of pairs, the source \eqref{source} describes real charge exchange, and the electrons alone need not conserve charge. The omitted Hartree energy depends on local densities and is itself gauge invariant; including it consistently changes $\xi_k$ and the density response but not the symmetry. The change is not small here: at the same $\Delta$ and $\xi_k$ it replaces $\kappa$ by $\kappa/(1-U\kappa/2)$, which lowers $c$ from $1.45\,ta$ to $0.93\,ta$. Fluctuations beyond mean field can change $\Delta$, $D$ and $\kappa$, and these numbers do not estimate that change.

\section*{Values computed for the example and the checks}
\begin{verbatim}
attraction U = 4.0 t, chemical potential = -1.0 t, grid 96 x 96
gap = 1.26467 t, pair-breaking threshold at q=0 = 2.52935 t
filling n = 0.69082 electrons per site
diamagnetic weight D = 0.62222 t
kappa = dn/dmu = 0.29482 per t, c = sqrt(D/kappa) = 1.45277 t a
bubbles: eigenstate sum minus frequency integral, largest = 6.7e-16
identity test at q = 0.52360 /a, omega = 0.70 t:
  induced tau2 field = 2.52935 i t, 2 gap = 2.52935 t
  induced tau1 field magnitude = 9.5e-15 t
  mismatch in Nambu identity: bare 1.23724 /t, ladder 7.2e-14 /t
  density from pure gauge: bare 0.19587, ladder 1.2e-14
static response K in units of t (long. bare, ladder part, sum; transverse):
  q = 0.06545 /a: 0.62126, -0.62126, 1.9e-13; 0.62152
  q = 0.52360 /a: 0.56798, -0.56798, 6.7e-16; 0.58200
  q = 1.57080 /a: 0.37618, -0.37618, 0.0e+00; 0.42697
phase mode at q = 0.06545 /a: omega = 0.095039 t, c Q = 0.095066 t
phase mode at q = 0.13090 /a: omega = 0.189815 t, c Q = 0.190031 t
dynamic longitudinal response at q = 0.06545 /a:
  omega = 0.5 c Q: K/D = -0.33343, long-wave formula -0.33333
    tau2 part of density vertex -17.7513 i, of current vertex -51.5467 i t a
  omega = 2.0 c Q: K/D = 1.33245, long-wave formula 1.33333
    tau2 part of density vertex 17.7344 i, of current vertex 12.8756 i t a
with repulsion g/Q^2, g = 1.0 t: mode at 0.79432 t, sqrt(g D) = 0.78881 t
  static longitudinal K with this repulsion = 1.9e-13 t
real space, 16 x 16 sites, q = 0.78540 /a, gap = 1.26468 t, chi0 = 0.001:
  frozen gap: K = 0.51654 t, bare bubble K = 0.51654 t
  self-consistent gap after 219 sweeps: |J|/|A| = 1.8e-10 t
  phase of the gap divided by chi = 2.000000
\end{verbatim}
